# Weibull-plot slope of a circuit that fails at the k-th breakdown

## The physical question

A thin gate oxide under voltage slowly accumulates defects until, at some spot, they form a conducting path through the film. This is a breakdown. It adds a small leakage current at one place, and a circuit with a large total gate area may go on working after it. Suppose that the circuit tolerates $k-1$ breakdowns anywhere on its gates and fails at the $k$-th. How does its failure probability behave at the small failure fractions that matter for reliability?

Failure fractions are read on a Weibull plot, which shows

$$
W=\ln[-\ln(1-F)]
$$

against $\ln t$, where $F(t)$ is the fraction failed by time $t$. If the first breakdown follows $F=1-e^{-(t/\eta)^\beta}$, then $W=\beta\ln t-\beta\ln\eta$, a straight line of slope $\beta$. For the $k$-th breakdown the plot is curved when $k\ge2$. Its slope tends to $k\beta$ in the limit of small $F$, but is smaller at every finite time.

## Assumptions and the cumulative hazard

1. The number of breakdowns $N(t)$ on the whole gate area is a Poisson process with mean
$$
H(t)=(t/\eta)^\beta,\qquad \eta,\beta>0 .
$$
2. A breakdown neither causes, hastens nor prevents another.
3. All circuits share the same $\eta$ and $\beta$.
4. A breakdown counts from its onset, and the circuit fails at the $k$-th one.

The function $H$ is the cumulative hazard of the first breakdown. It is dimensionless and serves as a clock: equal steps of $H$ bring equal expected numbers of breakdowns.

**Lemma 1 (cells and area).** Divide the gate area into independent cells with area shares $w_i$, $\sum_i w_i=1$. Let cell $i$ be unbroken at time $t$ with probability $e^{-w_iH}$. Then the number of broken cells agrees with a Poisson count of mean $H$, except with probability at most $\tfrac12\sum_i(w_iH)^2$.

*Proof.* Give each cell its own Poisson process with mean $w_iH$. The sum of independent Poisson counts is a Poisson count, here with mean $\sum_iw_iH=H$. It differs from the number of broken cells only if some cell has counted twice or more. For a Poisson mean $m$ that probability is

$$
1-e^{-m}(1+m)=\int_0^m x\,e^{-x}dx\le\frac{m^2}{2}.
$$

Adding these bounds over the cells gives the result. ∎

For $M$ equal cells the bound is $H^2/(2M)$, which vanishes as $M$ grows at fixed $H$. The bound is absolute, so the low tail needs a separate look. There each cell is broken with probability close to $H/M$, and $k$ broken cells can be chosen in $\binom Mk$ ways. The leading failure probability is therefore

$$
\binom Mk\left(\frac HM\right)^k=\frac{H^k}{k!}\prod_{i=0}^{k-1}\left(1-\frac iM\right).
$$

A finite number $M\ge k$ of cells changes the prefactor, but not the power of $H$.

Since hazards add, $H$ is proportional to area at fixed oxide and stress. Equating $(t/\eta_{\rm chip})^\beta$ with $(A_{\rm chip}/A_{\rm test})(t/\eta_{\rm test})^\beta$ gives

$$
\eta_{\rm chip}=\eta_{\rm test}\left(\frac{A_{\rm test}}{A_{\rm chip}}\right)^{1/\beta}.
$$

## The failure probability

**Lemma 2.** With $E_k(H)=\sum_{j=0}^{k-1}H^j/j!$,

$$
F_k=1-e^{-H}E_k(H),\qquad
\frac{dF_k}{dH}=e^{-H}\frac{H^{k-1}}{(k-1)!},
$$

and

$$
e^{-H}\frac{H^k}{k!}\le F_k\le\frac{H^k}{k!}.
$$

*Proof.* Let $p_j$ be the probability of $j$ breakdowns so far. In a small step $dH$ one further breakdown occurs with probability $dH$, whatever the past, and two or more have a probability of higher order. The state $j$ is left by a breakdown and entered from $j-1$:

$$
\frac{dp_j}{dH}=p_{j-1}-p_j,\qquad p_{-1}=0,\quad p_0(0)=1 .
$$

Put $p_j=e^{-H}u_j$. The term $-p_j$ cancels, leaving $du_j/dH=u_{j-1}$. Here $u_0=1$, and $u_j(0)=0$ for $j\ge1$. Repeated integration gives $u_j=H^j/j!$.

The circuit works while fewer than $k$ breakdowns have occurred, so $1-F_k=\sum_{j<k}p_j=e^{-H}E_k$. Differentiating $E_k$ removes its highest power:

$$
E_k'=E_k-\frac{H^{k-1}}{(k-1)!}.
$$

Hence $dF_k/dH=e^{-H}(E_k-E_k')$, which is the stated derivative. Integrate it from $0$ to $H$. On this interval $e^{-H}\le e^{-x}\le1$, and $\int_0^Hx^{k-1}dx/(k-1)!=H^k/k!$. The two bounds follow. ∎

The power $H^k$ has a direct meaning. Early failure needs $k$ independent rare events within the same short time, each contributing a factor $H$. The factor $1/k!$ appears because their order is irrelevant.

As a check of the formula against independent cells, 20,000 circuits of 400 unequal cells were simulated by drawing a Weibull time for each cell. At $H=1$ the failed fractions for $k=1,2,3$ were 0.6283, 0.2626 and 0.0798. The formula gives 0.6321, 0.2642 and 0.0803. The differences are at most about 1.1 standard errors of the simulation. That error, 0.002 to 0.003, exceeds the bound of Lemma 1 for these cells (about 0.001), so the simulation does not resolve the finite-cell correction.

## The slope theorem

Define $\Lambda_k=-\ln(1-F_k)$, so that $W_k=\ln\Lambda_k$, and let $h_k=d\Lambda_k/dH$.

**Theorem.** Under assumptions 1–4 the local slope of the Weibull plot is

$$
S_k=\frac{dW_k}{d\ln t}=\beta\,\frac{Hh_k}{\Lambda_k},\qquad
h_k=\frac{H^{k-1}}{(k-1)!\,E_k(H)} .
$$

It has these properties:

(a) $S_k\to k\beta$ as $F_k\to0$.

(b) For $k\ge2$, $S_k=\beta\left[k-\dfrac{k}{k+1}H+O(H^2)\right]$ at small $H$.

(c) For $k\ge2$ and $0<H<\infty$, $\beta<S_k<k\beta$.

(d) $S_k\to\beta$ as $H\to\infty$.

For $k=1$, $\Lambda_1=H$ and $S_1=\beta$ at all times.

*Proof of the slope formula.* By the chain rule,

$$
\frac{d\ln\Lambda_k}{d\ln t}
=\frac{d\ln\Lambda_k}{d\ln H}\,\frac{d\ln H}{d\ln t}
=\frac{Hh_k}{\Lambda_k}\,\beta ,
$$

because $\ln H=\beta\ln t-\beta\ln\eta$. Also $h_k=(dF_k/dH)/(1-F_k)$. Inserting Lemma 2 cancels $e^{-H}$ and gives the stated $h_k$. For $k=1$, $E_1=1$ and $h_1=1$, so $\Lambda_1=H$.

*Proof of (a) and (b).* By Lemma 2, $F_k\to0$ means $H\to0$. The case $k=1$ is already settled. For $k\ge2$, $E_k=1+H+O(H^2)$, so

$$
h_k=\frac{H^{k-1}}{(k-1)!}\,[1-H+O(H^2)] .
$$

Integration from zero gives

$$
\Lambda_k=\frac{H^k}{k!}-\frac{H^{k+1}}{(k+1)(k-1)!}+\dots
=\frac{H^k}{k!}\left[1-\frac{k}{k+1}H+O(H^2)\right].
$$

In the ratio the prefactors leave $k$:

$$
\frac{Hh_k}{\Lambda_k}
=k\,\frac{1-H+O(H^2)}{1-\frac{k}{k+1}H+O(H^2)}
=k\left[1-\frac{H}{k+1}+O(H^2)\right],
$$

since $-1+k/(k+1)=-1/(k+1)$. Multiplication by $\beta$ proves (b), and $H\to0$ proves (a).

*Proof of (c).* Write the reciprocal of $h_k$ as

$$
\frac1{h_k}=\sum_{j=0}^{k-1}\frac{(k-1)!}{j!}\,H^{-(k-1-j)} .
$$

The term $j=k-1$ is 1, and the others fall as $H$ grows. Thus $h_k$ rises strictly, and $\Lambda_k=\int_0^Hh_k(x)dx<Hh_k(H)$. This gives $S_k>\beta$.

On the other hand, $h_k/H^{k-1}=1/[(k-1)!E_k]$ falls strictly. For $0<x<H$ this means $h_k(x)>(x/H)^{k-1}h_k(H)$. Integration gives

$$
\Lambda_k>h_k(H)\int_0^H\left(\frac xH\right)^{k-1}dx=\frac{Hh_k(H)}{k},
$$

and therefore $S_k<k\beta$.

*Proof of (d).* The sum for $1/h_k$ tends to 1 as $H\to\infty$, so $h_k\to1$. The ratio $\Lambda_k/H$ is the average of $h_k$ over the interval from 0 to $H$, and it also tends to 1. Hence $Hh_k/\Lambda_k\to1$. ∎

**Remark (extrapolation).** Let a point of the curve be known at some failure fraction, and let a straight line be drawn from it to a lower fraction. Within this model and for $k\ge2$, a line of slope $k\beta$ predicts too long a life, because the true curve is less steep and reaches the lower fraction at an earlier time. A line of slope $\beta$ predicts too short a life. The limiting slope is therefore not a safe slope for extrapolation from the middle of the distribution; the full $F_k$ should be used.

## Lifetime at a low failure fraction

**Corollary.** Let $y=(k!\,p)^{1/k}$. The cumulative hazard at which a small fraction $p$ has failed is

$$
H_p=y\left[1+\frac{y}{k+1}+O(y^2)\right],
$$

and the lifetime is $t_k(p)=\eta H_p^{1/\beta}\approx\eta\,(k!\,p)^{1/(k\beta)}$.

*Proof.* For $k\ge2$, $-\ln(1-p)=p[1+O(p)]$, and $p$ is of order $H_p^k$, hence at most of order $H_p^2$. The expansion of $\Lambda_k$ then gives

$$
y^k=H_p^k\left[1-\frac{k}{k+1}H_p+O(H_p^2)\right].
$$

Taking the $k$-th root divides the linear term by $k$, so $y=H_p[1-H_p/(k+1)+O(H_p^2)]$. Inversion gives the claim. For $k=1$, $H_p=-\ln(1-p)=p+p^2/2+\dots$, which has the same form. ∎

The value $H_p$ does not contain the area. At fixed $p$, doubling the area therefore multiplies the lifetime by $2^{-1/\beta}$ for every $k$. At fixed time in the low tail it multiplies the failure fraction by about $2^k$.

## Worked example

Consider SiO₂ gates 2.0 nm thick at 2.2 V and 398 K, with $\beta=1.3$. A test capacitor of $10^{-4}$ cm² has $\eta_{\rm test}=10^5$ h, and the chip has a gate area of $10^{-2}$ cm². These are rough parameters for an overvoltage test. The area rule gives

$$
\eta_{\rm chip}=10^5\,{\rm h}\times(10^{-2})^{1/1.3}=2894\ {\rm h}.
$$

Let the accepted failure fraction be $p=10^{-4}$, or 100 ppm. For $k=2$,

$$
y=\sqrt{2\times10^{-4}}=0.01414,\qquad
H_p\approx0.01414\left(1+\frac{0.01414}{3}\right)=0.01421,
$$

and the lifetime is $2894\,{\rm h}\times0.01421^{1/1.3}=110$ h. The slope from (b) is $1.3\,(2-\tfrac23\times0.01421)=2.588$, against the limit 2.6.

For $k=3$, $y=(6\times10^{-4})^{1/3}=0.0843$. The full equation gives $H_p=0.0862$, a lifetime of 439 h and a slope of 3.817, against the limit 3.9. The leading lifetime formula gives 432 h, which is 1.6 % below the full result. For $k=1$ the lifetime is 2.42 h.

At the same chip area, stress and failure fraction, tolerating one breakdown thus lengthens the model lifetime 45 times, and tolerating two lengthens it 181 times. These factors depend strongly on $p$: by the corollary, $t_k/t_1$ grows as $p^{-(1-1/k)/\beta}$ when $p$ falls.

At small $p$ the relative shortfall of the slope from its limit is about $H_p/(k+1)$, with $H_p\approx(k!\,p)^{1/k}$. The root makes the approach slower in $p$ for larger $k$. At $p=0.01$ the slopes for $k=2$ and $3$ are 2.485 and 3.502; at $p=0.5$ they are 1.972 and 2.473. Even at $p=0.99$ they are 1.629 and 1.874, still well above $\beta$. This slow return follows from $\Lambda_k=H-\ln E_k$, where $\ln E_k$ grows as $(k-1)\ln H$. The numerical output lists the remaining values.

## Conditions under which the limit survives or fails

**Proposition 1 (chips that differ).** Let each chip have cumulative hazard $GH$, where $\ln G$ is normal with mean zero and standard deviation $s$. Averaged over chips, the failure probability $\bar F_k$ obeys

$$
\frac{\bar F_k}{H^k}\to\frac{e^{k^2s^2/2}}{k!}\qquad(H\to0),
$$

and the limiting slope is still $k\beta$.

*Proof.* Lemma 2 gives $F_k(GH)/H^k\le G^k/k!$. The right side has a finite mean, so the limit may be taken inside the average. With $G=e^{sz}$ and $z$ standard normal, completing the square, $ksz-z^2/2=-(z-ks)^2/2+k^2s^2/2$, gives $\langle G^k\rangle=e^{k^2s^2/2}$. For the slope, $H\,dF_k(GH)/dH=e^{-GH}(GH)^k/(k-1)!$. By the same argument its average tends to $H^k\langle G^k\rangle/(k-1)!$, which is $k$ times the limit of $\bar F_k$. Since $-\ln(1-\bar F_k)\to\bar F_k$, the slope tends to $k\beta$. ∎

Setting $H^ke^{k^2s^2/2}=k!\,p$ gives $H=y\,e^{-ks^2/2}$. To leading order the spread thus multiplies the lifetime by $e^{-ks^2/(2\beta)}$, a loss that grows with $k$.

To size it, take $\eta\propto V^{-44}$ and an activation energy of 0.60 eV, both rough, with independent normal variations between chips, of standard deviation 1 % in voltage and 3 K in temperature. To first order in these variations, $\ln\eta$ is normal, and its spreads are $44\times0.01=0.44$ and, from $E_a\sigma_T/(k_BT^2)$, about 0.13. Hence $s=1.3\sqrt{0.44^2+0.13^2}\approx0.60$. With this lognormal $G$, the 100 ppm lifetimes for $k=1,2,3$ fall to 2.1, 84 and 296 h, by 13, 24 and 33 %. The slope for $k=3$ is 3.74. Keeping the full dependence on voltage and temperature instead of the first-order form moves the $k=3$ lifetime to 299 h and each loss down by up to one percentage point. These losses are measured from the chip of median hazard; measured from a chip of mean hazard they are about 0, 12 and 22 %.

**Proposition 2 (breakdowns fatal by themselves).** Let each breakdown, independently, kill the circuit at once with probability $q$, where $0<q<1$. Then

$$
\Lambda=qH+\Lambda_k((1-q)H),
$$

and for every $k\ge2$ the limiting slope is $\beta$, not $k\beta$.

*Proof.* The probability of $m$ fatal and $j$ other breakdowns, if all are counted, is

$$
e^{-H}\frac{H^{m+j}}{(m+j)!}\,\frac{(m+j)!}{m!\,j!}\,q^m(1-q)^j
=e^{-qH}\frac{(qH)^m}{m!}\;e^{-(1-q)H}\frac{[(1-q)H]^j}{j!}.
$$

The two counts are independent and Poisson. Survival requires $m=0$ and $j<k$, so it has probability $e^{-qH}[1-F_k((1-q)H)]$. Its negative logarithm is $\Lambda$. As $H\to0$ the term $qH$ exceeds the other, which is of order $H^k$, and a quantity proportional to $H$ has slope $\beta$. ∎

For small $q$ the two terms are equal near $qH=H^k/k!$, that is, at $H^*=(k!\,q)^{1/(k-1)}$. With $q=10^{-3}$ this corresponds to a failure fraction of $4.0\times10^{-6}$ for $k=2$, but $1.5\times10^{-4}$ for $k=3$ (the exact equality of the two terms falls at $1.6\times10^{-4}$). The 100 ppm target lies above the first crossover and below the second. At the target the slope is therefore 2.42 for $k=2$ but only 2.26 for $k=3$: the circuit that tolerates more breakdowns has the flatter curve. Its lifetime is still longer, 341 h against 104 h, though 22 % below the value without fatal breakdowns.

**Remark (growth of the spot).** If a breakdown counts only a fixed time $\tau$ after its onset, the failure fraction at counted time $t$ is $F_k(t-\tau)$. Since $d\ln(t-\tau)/d\ln t=t/(t-\tau)$, the local slope is multiplied by this factor. It diverges as $t\to\tau$, so the limit $k\beta$ holds in onset time, not in counted time. With $\tau=1$ h the slope at 100 ppm rises from 1.30 to 1.84 for $k=1$, whose onset lifetime is only 2.4 h. For $k=3$ it changes from 3.817 to 3.825.

**Remark (common supply).** The tunnelling current density depends exponentially on the oxide voltage and effective mass and is uncertain here by more than an order of magnitude; the voltage drop below is proportional to it. For an assumed 10 A/cm², the chip draws 0.10 A. Across a supply resistance of 0.05 Ω this lowers the gate voltage by 5 mV and lengthens $\eta$ by about 10 %. The shift is common to all $k$ and leaves the slope unchanged. A breakdown spot carrying 0.1 mA lowers the voltage by a further 5 µV and changes $\eta$ by a relative $10^{-4}$. For these values, coupling of breakdowns through the supply is negligible; heating or damage near a spot is not covered by this estimate.

## The model beside a real oxide

A slope somewhat above 1 is typical of SiO₂ about 2 nm thick, but 2.2 V is well above the usual operating voltage of such gates. Voltage divided by thickness is 11 MV/cm; this is a nominal figure, since part of the gate voltage does not fall across the oxide. The lifetimes in hours belong to the assumed test condition and are not service lives. If a lower voltage changed $\eta$ alone, all lifetimes would grow by one factor and their ratios would stay the same.

In a real circuit, breakdowns need not count equally wherever they occur. A spot in a sensitive transistor may be fatal alone, and Proposition 2 shows the consequence: one such breakdown in a thousand lowers the 100 ppm slope for $k=3$ from 3.8 to 2.3. Using the slope $k\beta$ in a reliability estimate therefore requires evidence that $q$ is small enough for the crossover to lie well below the target fraction, that the target itself is low enough for $H_p/(k+1)$ to be small, and that chips differ little. A lognormal spread of the hazard at common $\beta$ leaves the limit unchanged, but lowers the slope at a finite target. A spread in $\beta$ itself does change the limit, since the chips with the smallest $\beta$ fill the low tail: with $\beta=1.1$ on half the chips and 1.5 on the other half, the limit is $1.1k$. The list is also not complete, because assumptions 1 and 2 must hold in the low tail. If the first breakdown adds a constant extra rate for the next one, the limit for $k=2$ becomes $\beta+1=2.3$; an extra rate of $10^{-3}$ per hour cuts the 100 ppm lifetime from 110 h to 46 h. If extrinsic defects add a hazard with a smaller slope, the limit is $k$ times that smaller slope.

## Table of computed values

```
oxide thickness = 2.0 nm
gate voltage = 2.2 V
voltage/thickness = 11.0 MV/cm
temperature = 398 K
beta = 1.30; target fraction = 1.0e-04
areas: test 1.0e-04, chip 1.0e-02 cm2
eta: test 1.000e+05, chip 2894.3 h
k=1, H=1: F simulated 0.6283, formula 0.6321
k=2, H=1: F simulated 0.2626, formula 0.2642
k=3, H=1: F simulated 0.0798, formula 0.0803
At the target fraction:
k=1: H = 0.000100, y = 0.000100
  life 2.42 h, leading 2.42 h
  life/life(k=1) = 1.0
  slope 1.300, limit 1.300
k=2: H = 0.014209, y = 0.014142
  life 109.76 h, leading 109.36 h
  life/life(k=1) = 45.3
  slope 2.588, limit 2.600
k=3: H = 0.086176, y = 0.084343
  life 439.14 h, leading 431.94 h
  life/life(k=1) = 181.1
  slope 3.817, limit 3.900
Slopes for k=1, 2, 3 at other failure fractions:
  F = 1e-06: 1.300, 2.599, 3.882
  F = 0.01: 1.300, 2.485, 3.502
  F = 0.5: 1.300, 1.972, 2.473
  F = 0.99: 1.300, 1.629, 1.874
Chip spread: V 1.0 %, T 3.0 K
  V exponent 44, activation 0.60 eV
  log-spread s of H = 0.597
  k=1: life 2.11 h, slope 1.300
  k=2: life 83.64 h, slope 2.579
  k=3: life 295.98 h, slope 3.736
Singly fatal probability q = 1.0e-03
  k=2: life 103.98 h, slope 2.418
  k=2: crossover at F = 3.99e-06
  k=3: life 341.18 h, slope 2.263
  k=3: crossover at F = 1.50e-04
Growth delay = 1.0 h; counted life and slope:
  k=1: 3.42 h, slope 1.836
  k=2: 110.76 h, slope 2.611
  k=3: 440.14 h, slope 3.825
Tunnelling 10 A/cm2, supply 0.05 ohm
  current 0.10 A, drop 5.0 mV
  scale time multiplied by 1.105
One spot 0.1 mA: drop 5.0 uV
  relative change of scale time = 1.0e-04
```
